# Spreading Resistance of an Equipotential Disk on a Semiconductor Half-Space

## A number to explain

A flat ohmic dot of radius 50 µm sits on a thick piece of n-type InP. If the dot is at one potential, 43.6 % of its current enters through the outer tenth of its radius, a ring with 19 % of the area. The inner half of the radius, with 25 % of the area, carries 13.4 %. Despite this uneven flow, the resistance has a simple form:

\[
R=\frac{\rho}{4a}.
\]

Here \(\rho\) is the resistivity and \(a\) the disk radius. Both the distribution and the factor 4 follow from one solution of Laplace's equation.

## The problem and its conditions

The semiconductor fills \(z>0\). It is uniform, isotropic and ohmic. A disk of negligible thickness covers \(r<a\) on the surface \(z=0\) and is held at potential \(V\). The rest of the surface passes no current, and the return electrode is at infinity, where \(\phi=0\). Current \(I\) is positive when it flows from the disk into the semiconductor.

In steady state \(\nabla\cdot\mathbf J=0\), and Ohm's law is \(\mathbf J=-\nabla\phi/\rho\). Since \(\rho\) is constant,

\[
\nabla^2\phi=0,\qquad
\phi=V\ (z=0,\,r<a),\qquad
\frac{\partial\phi}{\partial z}=0\ (z=0,\,r>a).
\]

These conditions, with finite dissipated power, fix the solution. Let \(u\) be the difference of two solutions. Because \(\nabla\cdot(u\nabla u)=|\nabla u|^2+u\nabla^2u\) and \(\nabla^2u=0\),

\[
\int|\nabla u|^2\,dV=\oint u\,\nabla u\cdot d\mathbf A .
\]

On the disk \(u=0\); on the free surface the normal derivative vanishes. On a distant hemisphere of radius \(s\), \(u\sim1/s\) and \(|\nabla u|\sim1/s^2\), so the integral falls as \(1/s\). At a small distance \(\delta\) from the rim, finite power permits \(u\sim\delta^{1/2}\) and \(|\nabla u|\sim\delta^{-1/2}\) but nothing more singular. A tube around the rim has area proportional to \(\delta\), so its contribution vanishes too. Hence \(\nabla u=0\), and the condition at infinity gives \(u=0\).

## Coordinates that fit the disk

Define \(\xi\ge0\) and \(0\le\eta\le1\) by

\[
r=a\sqrt{(1+\xi^2)(1-\eta^2)},\qquad z=a\xi\eta .
\]

Setting \(\xi=0\) gives \(z=0\) and \(r\le a\), the disk. Setting \(\eta=0\) gives \(z=0\) and \(r\ge a\), the free surface. Each boundary is therefore a coordinate surface.

The derivatives of the map are

\[
\frac{\partial r}{\partial\xi}=a\xi\sqrt{\frac{1-\eta^2}{1+\xi^2}},\quad
\frac{\partial z}{\partial\xi}=a\eta,\quad
\frac{\partial r}{\partial\eta}=-a\eta\sqrt{\frac{1+\xi^2}{1-\eta^2}},\quad
\frac{\partial z}{\partial\eta}=a\xi .
\]

The coordinates are orthogonal, since the two displacement vectors have scalar product \(-a^2\xi\eta+a^2\xi\eta=0\). Their squared lengths give the scale factors:

\[
h_\xi^2=a^2\left[\frac{\xi^2(1-\eta^2)}{1+\xi^2}+\eta^2\right]
=a^2\frac{\xi^2+\eta^2}{1+\xi^2},
\]

\[
h_\eta^2=a^2\left[\frac{\eta^2(1+\xi^2)}{1-\eta^2}+\xi^2\right]
=a^2\frac{\xi^2+\eta^2}{1-\eta^2}.
\]

For the azimuth \(\psi\), \(h_\psi=r\).

## The potential

Try a potential that depends on \(\xi\) alone. Conservation of current through a coordinate cell then reads

\[
\frac{\partial}{\partial\xi}\left(\frac{h_\eta h_\psi}{h_\xi}\frac{d\phi}{d\xi}\right)=0 .
\]

The geometric factor is

\[
\frac{h_\eta h_\psi}{h_\xi}
=\sqrt{\frac{1+\xi^2}{1-\eta^2}}\;a\sqrt{(1+\xi^2)(1-\eta^2)}
=a(1+\xi^2).
\]

The dependence on \(\eta\) has cancelled, so the trial form is consistent. Integrating once gives \((1+\xi^2)\phi'=C\), and again \(\phi=V+C\arctan\xi\). At infinity \(\arctan\xi\to\pi/2\), so \(C=-2V/\pi\):

\[
\phi=V\left(1-\frac{2}{\pi}\arctan\xi\right).
\]

The normal to the free surface points along \(\eta\), and \(\phi\) does not vary with \(\eta\). The insulating condition is therefore met. Near the rim the field grows as \(\delta^{-1/2}\), so its square times the volume element \(\delta\,d\delta\) is integrable. The power is finite, and this is the unique solution.

Finite differences at four interior points gave a Laplacian no larger than \(1.8\times10^{-16}\) of the summed magnitudes of its terms.

## Current and resistance

Just below the disk \(\xi\) is small, \(\arctan\xi\simeq\xi\), and \(\eta\simeq\sqrt{1-r^2/a^2}\). Since \(\xi=z/(a\eta)\),

\[
\phi\simeq V\left(1-\frac{2z}{\pi\sqrt{a^2-r^2}}\right),\qquad
J_z=-\frac1\rho\frac{\partial\phi}{\partial z}
=\frac{2V}{\pi\rho\sqrt{a^2-r^2}} .
\]

Integrate over the disk:

\[
I=\frac{4V}{\rho}\int_0^a\frac{r\,dr}{\sqrt{a^2-r^2}}
=\frac{4V}{\rho}\left[-\sqrt{a^2-r^2}\right]_0^a
=\frac{4aV}{\rho}.
\]

Therefore \(R=V/I=\rho/(4a)\).

The flow through any surrounding spheroid gives the same current. Its area element is \(h_\eta h_\psi\,d\eta\,d\psi\), and the normal field is \(-\phi'/h_\xi\), so

\[
I=\frac1\rho\int_0^{2\pi}\!d\psi\int_0^1\!d\eta\;
a(1+\xi^2)\frac{2V}{\pi(1+\xi^2)}=\frac{4aV}{\rho}.
\]

A numerical integral over a hemisphere of radius \(3a\), which is not a coordinate surface, also gave \(4aV/\rho\).

Far away, \(r^2+z^2=a^2(1+\xi^2-\eta^2)\) gives \(\xi\simeq s/a\), where \(s\) is the distance from the centre. With \(1-(2/\pi)\arctan\xi\simeq2/(\pi\xi)\),

\[
\phi\simeq\frac{2aV}{\pi s}=\frac{\rho I}{2\pi s}.
\]

This is the potential of a point source on an insulating surface. It also says what "isolated" means. If the current returns through an equal disk at distance \(D\gg a\), each disk shifts the other's potential towards its own by \(\rho I/(2\pi D)\), and the resistance of the pair is \(\rho/(2a)-\rho/(\pi D)\) to leading order.

## Why the rim carries so much

The current inside radius \(r\) follows from the same integral with upper limit \(r\):

\[
\frac{I(r)}{I}=1-\sqrt{1-\frac{r^2}{a^2}} .
\]

At \(r=0.9a\) the fraction still outside is \(\sqrt{0.19}=0.436\), the opening number.

The reason is visible if one first assumes a uniform density \(j\). Each surface element contributes \(\rho j\,dA/(2\pi\times\text{distance})\). At the centre, \(\int dA/\text{distance}=2\pi a\). From a point on the rim, a chord at angle \(\theta\) to the diameter has length \(2a\cos\theta\), so the integral is

\[
\int_{-\pi/2}^{\pi/2}2a\cos\theta\,d\theta=4a .
\]

Uniform injection would leave the centre at \(\pi/2\) times the rim potential. An equipotential disk must move current outwards to remove that difference.

This point-source description supplies an independent test. The disk was divided into 420 annuli, and their currents were found by requiring equal potential, without the spheroidal solution. The resistance differed from \(\rho/(4a)\) by \(8.5\times10^{-10}\) of its value. Such closeness depends on the choice of annuli. Their edges lie at \(a\) times the sines of equally spaced angles, so they narrow towards the rim, where the density rises steeply. The potential is matched at the middle angle of each annulus, and this matters too: matching at the middle radius of the same annuli leaves a difference of about \(10^{-6}\), and the same number of annuli of equal width leaves about \(4\times10^{-4}\). The enclosed current was required to agree only within 0.003 of the total, and did.

## The InP dot

The example uses rough typical values: electron density \(n=10^{17}\) cm⁻³, mobility \(\mu=3000\) cm²/Vs, temperature 300 K. Then

\[
\rho=\frac{1}{qn\mu}=0.0208\ \Omega\,\text{cm},\qquad
R=\frac{0.0208}{4(50\times10^{-4})}\ \Omega=1.04\ \Omega .
\]

At 10 mA the disk voltage is 10.4 mV, and the field below its centre is \(2V/(\pi a)=1.32\) V/cm.

On the axis \(\eta=1\) and \(\xi=z/a\). Half the voltage remains at \(z=a=50\) µm. One tenth remains where \(\arctan(z/a)=0.45\pi\), at 316 µm. Most of the drop is local, but its tail reaches depths comparable with a wafer thickness.

## Interface resistance: two bounds

A real contact has an interface resistivity \(\rho_c\), so the semiconductor just below the metal is no longer an equipotential. With \(V\) now the metal potential, \(V=\phi+\rho_cj\).

The actual flow has the least power for a given total current. To see this, add a divergence-free change \(\boldsymbol\delta\) carrying no net current and not crossing the free surface. The part of the power change linear in \(\boldsymbol\delta\) is twice

\[
\int\rho\,\mathbf J\cdot\boldsymbol\delta\,dV+\int\rho_cj\,\delta_z\,dA
=\int(\phi+\rho_cj)\,\delta_z\,dA
=V\int\delta_z\,dA=0 .
\]

The first equality uses \(\rho\mathbf J=-\nabla\phi\) and the divergence theorem; the outward normal at the disk is \(-\hat{\mathbf z}\), which makes the sign positive. The quadratic part cannot be negative.

For a lower bound, minimise the two powers separately. The bulk power is at least \(I^2\rho/(4a)\). The interface power \(\rho_c\int j^2dA\) is least for uniform \(j\), where it is \(I^2\rho_c/(\pi a^2)\).

For an upper bound, use uniform \(j\) as a trial flow. Its bulk power needs \(W=\iint dA\,dA'/\text{distance}\). Build the disk from rings: a new ring of area \(2\pi b\,db\) sees the integral \(4b\) from the disk inside it, and each pair counts twice. Thus

\[
W=\int_0^a2(4b)(2\pi b)\,db=\frac{16\pi a^3}{3},\qquad
\frac{\rho}{2\pi}\frac{W}{(\pi a^2)^2}=\frac{8\rho}{3\pi^2a}.
\]

The result is

\[
\frac{\rho}{4a}+\frac{\rho_c}{\pi a^2}\le R\le
\frac{8\rho}{3\pi^2a}+\frac{\rho_c}{\pi a^2}.
\]

Uniform injection thus raises the bulk term by a factor 1.081. For \(\rho_c=10^{-5}\) Ω cm², the interface term is 0.127 Ω and the bounds are 1.168 and 1.252 Ω. The annulus calculation with this interface gives 1.206 Ω, between them. The increase over the ideal disk is 0.165 Ω, more than 0.127 Ω, because the current can make neither power least without raising the other.

Inserting the ideal density into \(\rho_c\int j^2dA\) would fail: \(j^2\) varies as \(1/(a^2-r^2)\), and its integral diverges logarithmically at the rim. Interface resistance, however small, must reshape the current there.

## A finite wafer and a thin metal film

Suppose a grounded plane lies at depth \(t\gg a\). Reflection with reversed sign at \(z=t\), and with the same sign at \(z=0\), produces image sources at \(z=2kt\) with signs \((-1)^k\), for all nonzero integers \(k\). To leading order they shift the whole disk equally:

\[
\Delta R=\frac{\rho}{2\pi}\,2\sum_{k=1}^{\infty}\frac{(-1)^k}{2kt}
=-\frac{\rho\ln2}{2\pi t},
\]

where \(\sum_{k\ge1}(-1)^k/k=-\ln2\). For \(t=350\) µm this is −0.0656 Ω. The annulus calculation with the plane included gives −0.0653 Ω. The correction is 6 % of \(R\), although the ideal axial potential at that depth is still 9 % of \(V\). That axial value cannot simply be subtracted, since the ideal potential falls along the plane away from the axis.

The metal also has resistance. Take a film of sheet resistance \(R_s\), fed by a central probe of radius \(b\). At radius \(r\) it must carry the current that has not yet entered the semiconductor, \(I\sqrt{1-r^2/a^2}\). Because the ideal flow minimises the bulk power, a small change in it costs no power at first order. The added resistance to first order in \(R_s\) is then the film power of the ideal flow divided by \(I^2\):

\[
\Delta R=\int_b^a\frac{R_s}{2\pi r}\left(1-\frac{r^2}{a^2}\right)dr
=\frac{R_s}{2\pi}\left[\ln\frac ab-\frac12\left(1-\frac{b^2}{a^2}\right)\right].
\]

A 300 nm gold film with resistivity \(2.4\times10^{-6}\) Ω cm has \(R_s=0.08\) Ω per square. With \(b=5\) µm,

\[
\Delta R=\frac{0.08}{2\pi}(2.303-0.495)\ \Omega=0.023\ \Omega,
\]

and the annulus calculation with the film gives 0.0229 Ω.

With interface, film and back plane together, \(R=1.162\) Ω, or 11.7 % above \(\rho/(4a)\). Part of the interface effect is hidden by the opposite sign of the back-plane shift. The largest annulus-averaged normal field is then 6.1 V/cm at 10 mA. The lateral field at the surface is larger close to the rim, where it grows logarithmically: about 8 V/cm at 100 nm inside the rim and 15 V/cm at 2 nm. Both components are far below the roughly 10 kV/cm scale on which electron velocity in InP ceases to follow the field linearly, so neither velocity saturation nor breakdown matters here.

## Temperature and surface depletion

Let \(\theta\) be the temperature rise above distant material, with constant thermal conductivity \(\kappa\) and no heat loss through the surface or disk. Then \(\kappa\nabla^2\theta=-|\nabla\phi|^2/\rho\). The solution is

\[
\theta=\frac{V\phi-\phi^2/2}{\rho\kappa},
\]

because \(\nabla^2\phi=0\) and \(\nabla^2(\phi^2/2)=|\nabla\phi|^2\). Its normal derivative contains \((V-\phi)\,\partial\phi/\partial z\), which vanishes on the disk and on the free surface. The disk warms by \(V^2/(2\rho\kappa)\), or 3.8 mK for \(\kappa=0.68\) W/(cm K). This is for the ideal disk; heat released in the example's interface resistance adds roughly 1 mK.

The temperature of use matters much more. If \(n\) stays fixed and mobility is assumed to vary as \(1/T\), operation at 358 K raises the ideal resistance to 1.241 Ω, by 19.3 %. The exponent is an illustrative assumption, not a result for this wafer.

Surface depletion narrows the conducting region. Integrating Poisson's equation through fully depleted material gives a band bending \(\Phi=qnW^2/(2\varepsilon)\) in volts, so \(W=\sqrt{2\varepsilon\Phi/(qn)}\). For \(\Phi=0.5\) V and relative permittivity 12.5, \(W=83\) nm, under 0.2 % of the disk radius. If only the surface outside the disk is depleted, the current first crosses a column of height \(W\) under the metal. Making the base of the column an equipotential gives a lower bound, and forbidding lateral flow in it gives an upper bound: the ideal resistance rises by between 0.2 % and 0.5 %.

## When the disk becomes small

At fixed \(\rho\) and \(\rho_c\), spreading resistance grows as \(1/a\), but interface resistance grows as \(1/a^2\). The terms \(\rho/(4a)\) and \(\rho_c/(\pi a^2)\) are equal at

\[
a=\frac{4\rho_c}{\pi\rho}=6.12\ \text{µm}.
\]

Below this radius the interface term is the larger for the example's material values.

Ohm's law itself fails when the disk is not large compared with the electron mean free path. For a non-degenerate gas, the one-way electron flux through the opening is \(n\bar v/4\) per area, with \(\bar v=\sqrt{8k_BT/(\pi m^*)}\). A small voltage \(V\) across the opening unbalances the opposing fluxes by the fraction \(qV/(k_BT)\), so

\[
I=q\pi a^2\frac{n\bar v}{4}\frac{qV}{k_BT},\qquad
R_{\rm bal}=\frac{4k_BT}{\pi a^2q^2n\bar v}.
\]

With \(m^*\) equal to 0.08 free electron masses this is 0.0022 Ω for the 50 µm disk. It would equal \(\rho/(4a)\) at a radius of about 100 nm. The formula describes an opening between two electron reservoirs, whose ohmic resistance is \(\rho/(2a)\); against that value the crossover lies near 50 nm, equal to the mean free path \(\bar v m^*\mu/q\). For a metal contact these radii give only the scale. The density is 0.18 of the band's effective density of states, so non-degenerate statistics are adequate for this estimate.

## Comparison with real contacts

The example resembles a large ohmic dot on moderately doped InP. Conducting InP substrates are often doped more heavily, and \(\rho_c\) can differ by orders of magnitude with doping and processing. The conduction-band minimum is nearly isotropic, so mass anisotropy is no concern. Of the departures from the ideal disk calculated here at 300 K, the interface has the largest effect: the chosen \(\rho_c\) raises the resistance by 16 %. Non-uniform doping and a limited lateral size were not estimated. Source and drain contacts of scaled transistors are far smaller and usually meet thin, heavily doped, non-uniform regions. For them \(\rho/(4a)\) gives at most a rough scale for the spreading part. The formula itself needs a round contact, a distant return electrode, a radius well above the mean free path, and a surrounding region uniform over many contact radii: on the axis, a tenth of the ideal voltage still remains at a depth of \(6.3a\). The numerical output lists the values used here.

## Computed values

```
electron density: 1e+17 cm^-3
mobility: 3000 cm2/Vs
disk radius: 50 um
wafer thickness: 350 um
temperature: 300 K
current: 10 mA
resistivity: 0.02081 ohm cm
R = rho/(4a): 1.04 ohm
R from boundary integral: 1.04025 ohm
relative difference of the two: 8.5e-10
number of annuli: 420
largest relative Laplace residual: 1.8e-16
hemisphere flux / (a V/rho): 4
disk voltage: 10.4 mV
field at disk centre: 1.32 V/cm
current inside half radius: 13.4 %
current in outer tenth of radius: 43.6 %
axial depth with half the voltage left: 50 um
axial depth with a tenth left: 315.7 um
uniform injection R: 1.124 ohm
uniform injection R / disk R: 1.081
interface resistivity: 1e-05 ohm cm2
interface resistance: 0.1273 ohm
lower bound with interface: 1.168 ohm
computed R with interface: 1.206 ohm
upper bound with interface: 1.252 ohm
back-plane shift, computed: -0.0653 ohm
back-plane shift, formula: -0.0656 ohm
gold resistivity: 2.4e-06 ohm cm
gold thickness: 300 nm
gold sheet resistance: 0.08 ohm/square
probe radius: 5 um
gold-film shift, computed: 0.0229 ohm
gold-film shift, formula: 0.023 ohm
R with interface, film, back plane: 1.162 ohm
combined change from rho/(4a): 11.7 %
largest normal field, combined: 6.1 V/cm
effective mass / free mass: 0.08
ballistic resistance: 0.0022 ohm
density / band density of states: 0.18
relative permittivity: 12.5
surface band bending: 0.5 V
surface depletion width: 83 nm
thermal conductivity: 0.68 W/(cm K)
disk self-heating: 3.8 mK
hot operating temperature: 358 K
R when hot, mobility as 1/T: 1.241 ohm
change when hot: 19.3 %
radius: interface R = rho/(4a): 6.12 um
radius: ballistic R = rho/(4a): 1e+02 nm
```
